# Prompt Crosstalk in Silicon Photomultipliers: Borel Avalanche Law and Excess Noise: test program

```python
"""
Prompt crosstalk in a silicon photomultiplier as a Poisson branching cascade.

Result under test: if every avalanche triggers a Poisson number (mean c < 1)
of new avalanches in fresh cells, the total N from one primary obeys
    P(N=n) = exp(-c n) (c n)^(n-1) / n!        (Borel law)
and F = <N^2>/<N>^2 = 1/(1-c)                  (excess noise factor).
For a Poisson number of primaries (mean mu) the relative variance is F/mu.

Symbols: c mean direct crosstalk avalanches per avalanche; N total avalanches
from one primary; mu mean primaries per pulse; F excess noise factor.
"""
import itertools
import math
import random
import numpy as np
from scipy.constants import e as electron_charge
from scipy.optimize import brentq
from scipy.special import gammaln
from scipy.stats import poisson

random.seed(12345)
rng = np.random.default_rng(2024)
FWHM = 2 * math.sqrt(2 * math.log(2))


def cascade_pmf(start, c, nmax):
    """Law of the total, summed generation by generation.
    start[k] = probability of k primaries."""
    sizes = np.arange(nmax + 1)
    offspring = np.zeros((nmax + 1, nmax + 1))
    for z in range(1, nmax + 1):
        offspring[z] = poisson.pmf(sizes, c * z)
    state = np.diag(start).astype(float)  # [total so far, newest generation]
    final = np.zeros(nmax + 1)
    final[0] = start[0]
    for total in range(1, nmax + 1):
        new = np.arange(1, nmax - total + 1)
        for z in range(1, total + 1):
            weight = state[total, z]
            if weight == 0:
                continue
            final[total] += weight * offspring[z, 0]
            state[total + new, new] += weight * offspring[z, new]
    return final


def borel(n, c):
    return np.exp(-c * n + (n - 1) * np.log(c * n) - gammaln(n + 1))


def moments(pmf):
    n = np.arange(len(pmf))
    mean = np.sum(n * pmf)
    return mean, np.sum((n - mean) ** 2 * pmf)


def fixed_start(k, nmax):
    start = np.zeros(nmax + 1)
    start[k] = 1
    return start


# ---- Example inputs: round, rough values for a 3 mm device ----
capacitance_fF = 100.0
overvoltage = 3.0
photons_per_carrier = 3e-5
trigger_per_photon = 0.004
side_mm, pitch_um = 3.0, 50.0
deposit_keV = 100.0
photons_per_keV = 25.0
collection, detection = 0.30, 0.40

gain = capacitance_fF * 1e-15 * overvoltage / electron_charge
rate = photons_per_carrier * trigger_per_photon
c = gain * rate
F = 1 / (1 - c)
mu = deposit_keV * photons_per_keV * collection * detection
side = round(side_mm * 1000 / pitch_um)
assert 0 < c < 1

# ---- Many weak emitters give the Poisson offspring law ----
carriers = round(gain)
binomial = [math.exp(carriers * math.log1p(-rate))]
for k in range(30):
    binomial.append(binomial[-1] * (carriers - k) / (k + 1)
                    * rate / (1 - rate))
poisson_law = poisson.pmf(np.arange(31), carriers * rate)
distance = 0.5 * np.sum(np.abs(np.array(binomial) - poisson_law))
poisson_bound = carriers * rate ** 2
assert distance <= poisson_bound

# ---- Rotation lemma, by exhaustive enumeration ----
for length in range(1, 7):
    for k in range(1, min(length, 3) + 1):
        for seq in itertools.product(range(length - k + 1), repeat=length):
            if sum(seq) != length - k:
                continue
            good = 0
            for shift in range(length):
                walk = np_walk = 0
                admissible = True
                for x in (seq[shift:] + seq[:shift])[:-1]:
                    walk += x - 1
                    if walk <= -k:
                        admissible = False
                        break
                good += admissible
            assert good == k

# ---- Borel law and its moments against the generation sum ----
for c_test in (0.1, c, 0.5):
    nmax = 150
    pmf = cascade_pmf(fixed_start(1, nmax), c_test, nmax)
    n = np.arange(1, nmax + 1)
    assert np.max(np.abs(pmf[1:] - borel(n, c_test))) < 1e-12
    assert abs(pmf.sum() - 1) < 1e-10
    mean, var = moments(pmf)
    assert abs(mean - 1 / (1 - c_test)) < 1e-8
    assert abs(var - c_test / (1 - c_test) ** 3) < 1e-8
    assert abs((var + mean ** 2) / mean ** 2 - 1 / (1 - c_test)) < 1e-8

# Above c = 1 the finite cascades carry only the extinction probability.
c_super = 1.2
extinction = brentq(lambda q: q - math.exp(c_super * (q - 1)), 0, 0.95)
finite_part = borel(np.arange(1, 5001), c_super).sum()
assert abs(finite_part - extinction) < 1e-9

# ---- Several primaries, Poisson primaries, fluctuating light ----
nmax = 100
n = np.arange(1, nmax + 1)
pmf = cascade_pmf(fixed_start(4, nmax), c, nmax)
law = np.array([4 / m * poisson.pmf(m - 4, c * m) for m in n])
assert np.max(np.abs(pmf[1:] - law)) < 1e-12
mean, var = moments(pmf)
assert abs(var / mean ** 2 - (F - 1) / 4) < 1e-9

mu_test = 3.0
pmf = cascade_pmf(poisson.pmf(np.arange(nmax + 1), mu_test), c, nmax)
law = np.exp(math.log(mu_test) + (n - 1) * np.log(mu_test + c * n)
             - mu_test - c * n - gammaln(n + 1))
assert np.max(np.abs(pmf[1:] - law)) < 1e-12
mean, var = moments(pmf)
assert abs(mean - mu_test / (1 - c)) < 1e-9
assert abs(var / mean ** 2 - F / mu_test) < 1e-9

mixed = 0.5 * (poisson.pmf(np.arange(nmax + 1), 2.0)
               + poisson.pmf(np.arange(nmax + 1), 4.0))
mean, var = moments(cascade_pmf(mixed, c, nmax))
assert abs(var / mean ** 2 - (F / 3 + 1 / 9)) < 1e-9

# ---- Unequal cell charges, simulated with a large spread ----
c_sim, spread_sim, samples = 0.4, 0.5, 1_000_000
charge = 1 + spread_sim * rng.choice([-1.0, 1.0], samples)
total = charge.copy()
while charge.any():
    children = rng.poisson(c_sim * charge)
    high = rng.binomial(children, 0.5)
    charge = children + spread_sim * (2 * high - children)
    total += charge
F_sim = np.mean(total ** 2) / np.mean(total) ** 2
# Sampling error of F_sim is below 0.01 for this sample size.
assert abs(F_sim - (1 + spread_sim ** 2) / (1 - c_sim)) < 0.03


# ---- Real array: four neighbours, each cell fires once ----
def empty_array(cells):
    """Zero = ready cell; the border of ones absorbs escaping light."""
    width = cells + 2
    grid = bytearray([1]) * (width * width)
    for row in range(1, cells + 1):
        grid[row * width + 1:row * width + cells + 1] = bytes(cells)
    return grid, width


def count_fired(template, width, primaries, hit):
    grid = bytearray(template)
    stack = []
    for cell in primaries:
        if not grid[cell]:
            grid[cell] = 1
            stack.append(cell)
    fired = len(stack)
    draw = random.random
    while stack:
        cell = stack.pop()
        for step in (1, -1, width, -width):
            if draw() < hit and not grid[cell + step]:
                grid[cell + step] = 1
                fired += 1
                stack.append(cell + step)
    return fired


hit = 1 - math.exp(-c / 4)  # chance that a given neighbour is hit
grid, width = empty_array(31)
centre = [16 * width + 16]
single = np.array([count_fired(grid, width, centre, hit)
                   for _ in range(300_000)], float)
mean_local = single.mean()
mean_local_se = single.std() / math.sqrt(len(single))
F_local = np.mean(single ** 2) / mean_local ** 2
batches = single.reshape(20, -1)
F_batches = np.mean(batches ** 2, axis=1) / batches.mean(axis=1) ** 2
F_local_se = F_batches.std(ddof=1) / math.sqrt(20)
# Low-order count of distinct cells; the remainder is of order c^3.
assert abs(mean_local - (1 + c + 5 * c ** 2 / 8)) < c ** 3
assert mean_local < 1 / (1 - c) - 5 * mean_local_se
assert F_local < F - 5 * F_local_se

grid, width = empty_array(side)
pulses = 2000


def pulse_sample(mean_primaries):
    result = []
    for number in rng.poisson(mean_primaries, pulses):
        rows = rng.integers(1, side + 1, number)
        cols = rng.integers(1, side + 1, number)
        result.append(count_fired(grid, width,
                                  (rows * width + cols).tolist(), hit))
    return np.array(result, float)


low, mid, high = (pulse_sample(f * mu) for f in (0.9, 1.0, 1.1))
response = (high.mean() - low.mean()) / 0.2  # mu times local slope
res_array = FWHM * mid.std(ddof=1) / response
res_array_se = res_array * math.sqrt(
    1 / (2 * pulses)
    + (high.var() + low.var()) / pulses / (high.mean() - low.mean()) ** 2)
signal = mu / (1 - c)
assert mid.mean() < signal

# ---- Other neglected effects, rough inputs ----
delayed = 0.05
charge_spread = 0.05
dark_kHz_mm2, gate_ns = 50.0, 200.0
crystal_fwhm = 0.10
drift_mV_K, cooling_K = 50.0, 5.0
F_delayed = 1 / (1 - c - delayed)
F_charge = (1 + charge_spread ** 2) / (1 - c)
dark = dark_kHz_mm2 * 1e3 * side_mm ** 2 * gate_ns * 1e-9
res = FWHM * math.sqrt(F / mu)
res_no_crosstalk = FWHM / math.sqrt(mu)
res_crystal = math.hypot(res, crystal_fwhm)
# Cooling: upper estimates if trigger chances are concave in overvoltage and
# zero at breakdown, and if cooling changes nothing but the overvoltage.
ratio_V = 1 + drift_mV_K * 1e-3 * cooling_K / overvoltage
c_cold = c * ratio_V ** 2
F_cold = 1 / (1 - c_cold)
pulse_ratio = ratio_V ** 2 * (1 - c) / (1 - c_cold)

print(f"cell capacitance: {capacitance_fF:.0f} fF")
print(f"overvoltage: {overvoltage:.1f} V")
print(f"gain: {gain:.3e} carriers")
print(f"photons per carrier: {photons_per_carrier:.1e}")
print(f"photons per avalanche: {gain * photons_per_carrier:.1f}")
print(f"trigger chance per photon: {trigger_per_photon:.3f}")
print(f"crosstalk mean c: {c:.4f}")
print(f"bound on Poisson error: {poisson_bound:.1e}")
print(f"crosstalk probability p: {1 - math.exp(-c):.4f}")
for m in range(1, 6):
    print(f"P(N={m}): {borel(m, c):.5f}")
print(f"P(N>5): {1 - borel(np.arange(1, 6), c).sum():.5f}")
print(f"tail ratio c exp(1-c): {c * math.exp(1 - c):.4f}")
print(f"mean N: {1 / (1 - c):.4f}")
print(f"variance N: {c / (1 - c) ** 3:.4f}")
print(f"excess noise factor F: {F:.4f}")
print(f"Borel sum at c={c_super}: {finite_part:.4f}")
print(f"energy deposit: {deposit_keV:.0f} keV")
print(f"light yield: {photons_per_keV:.0f} photons/keV")
print(f"light collection: {collection:.2f}")
print(f"photon detection efficiency: {detection:.2f}")
print(f"mean primaries mu: {mu:.0f}")
print(f"mean avalanches, unlimited array: {signal:.1f}")
print(f"FWHM without crosstalk: {100 * res_no_crosstalk:.2f} %")
print(f"FWHM with crosstalk: {100 * res:.2f} %")
print(f"FWHM with crosstalk: {res * deposit_keV:.2f} keV")
print(f"device side: {side_mm:.0f} mm; cell pitch: {pitch_um:.0f} um")
print(f"cells in array: {side ** 2}")
print(f"4 neighbours, mean N: {mean_local:.4f} +- {mean_local_se:.4f}")
print(f"4 neighbours, F: {F_local:.4f} +- {F_local_se:.4f}")
print(f"finite array, mean avalanches: {mid.mean():.1f}"
      f" +- {mid.std() / math.sqrt(pulses):.1f}")
print(f"finite array, signal loss: {100 * (1 - mid.mean() / signal):.1f} %")
print(f"finite array, corrected FWHM: {100 * res_array:.1f}"
      f" +- {100 * res_array_se:.1f} %")
print(f"delayed avalanches per avalanche: {delayed:.2f}")
print(f"F with delayed, upper estimate: {F_delayed:.4f}")
print(f"cell charge spread (rms): {100 * charge_spread:.0f} %")
print(f"F with charge spread: {F_charge:.4f}")
print(f"dark rate: {dark_kHz_mm2:.0f} kHz/mm2; gate: {gate_ns:.0f} ns")
print(f"dark primaries in gate: {dark:.3f}")
print(f"crystal light spread FWHM: {100 * crystal_fwhm:.0f} %")
print(f"FWHM with crystal spread: {100 * res_crystal:.2f} %")
print(f"breakdown drift: {drift_mV_K:.0f} mV/K; cooling: {cooling_K:.0f} K")
print(f"c after cooling, upper estimate: {c_cold:.4f}")
print(f"F after cooling, upper estimate: {F_cold:.4f}")
print(f"detection gain from cooling, upper: {100 * (ratio_V - 1):.1f} %")
print(f"avalanche count change at fixed light yield, upper: "
      f"{100 * (pulse_ratio / ratio_V - 1):.1f} %")
print(f"pulse charge change at fixed light yield, upper: {100 * (pulse_ratio - 1):.1f} %")
print("checks complete")
```

Running it gives:

```
cell capacitance: 100 fF
overvoltage: 3.0 V
gain: 1.872e+06 carriers
photons per carrier: 3.0e-05
photons per avalanche: 56.2
trigger chance per photon: 0.004
crosstalk mean c: 0.2247
bound on Poisson error: 2.7e-08
crosstalk probability p: 0.2012
P(N=1): 0.79876
P(N=2): 0.14336
P(N=3): 0.03859
P(N=4): 0.01231
P(N=5): 0.00432
P(N>5): 0.00266
tail ratio c exp(1-c): 0.4879
mean N: 1.2898
variance N: 0.4821
excess noise factor F: 1.2898
Borel sum at c=1.2: 0.6863
energy deposit: 100 keV
light yield: 25 photons/keV
light collection: 0.30
photon detection efficiency: 0.40
mean primaries mu: 300
mean avalanches, unlimited array: 386.9
FWHM without crosstalk: 13.60 %
FWHM with crosstalk: 15.44 %
FWHM with crosstalk: 15.44 keV
device side: 3 mm; cell pitch: 50 um
cells in array: 3600
4 neighbours, mean N: 1.2611 +- 0.0011
4 neighbours, F: 1.2209 +- 0.0010
finite array, mean avalanches: 353.7 +- 0.5
finite array, signal loss: 8.6 %
finite array, corrected FWHM: 15.5 +- 0.3 %
delayed avalanches per avalanche: 0.05
F with delayed, upper estimate: 1.3787
cell charge spread (rms): 5 %
F with charge spread: 1.2930
dark rate: 50 kHz/mm2; gate: 200 ns
dark primaries in gate: 0.090
crystal light spread FWHM: 10 %
FWHM with crystal spread: 18.40 %
breakdown drift: 50 mV/K; cooling: 5 K
c after cooling, upper estimate: 0.2637
F after cooling, upper estimate: 1.3581
detection gain from cooling, upper: 8.3 %
avalanche count change at fixed light yield, upper: 14.1 %
pulse charge change at fixed light yield, upper: 23.6 %
checks complete
```
